# Cauchy distribution of the local field from randomly placed parallel dipoles: verification in Python

```python
"""
Result under test (Gaussian form, also valid in atomic units):
parallel point dipoles p, placed at random with number density n, give at a
fixed point a Cauchy distribution of the field component along p, with
    half-width  D = 8 pi^2 n p / (9 sqrt 3)
    centre      E_mac + (4 pi/3) n p (1 - J),
    J = 2/3 - 2 ln(2 + sqrt 3) / (3 sqrt 3),
where E_mac is the macroscopic field. In a sphere E_mac = -4 pi n p/3.
Reduced units in the tests: n = 1 and p = 1, so fields are in units of n p.
g = 3 c^2 - 1 is the angular factor of the field, c the cosine to the p axis.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import sici

pi = np.pi
root3 = np.sqrt(3.0)
log_term = np.log(2 + root3)

# ---------- derived formulas, in units of n p ----------
width = 8 * pi**2 / (9 * root3)
J = 2 / 3 - 2 * log_term / (3 * root3)
lorentz = 4 * pi / 3
centre_sphere = -lorentz * J
width_random = pi**2 / 3 * (1 + log_term / (2 * root3))

# ---------- example inputs: rough values for moist polyimide ----------
density = 0.5            # nm^-3
moment = 0.04            # e nm
closest = 0.3            # nm
charge_gap = 0.06        # nm, separation of the two charges of a dipole
permittivity = 3.0       # background, relative
temperature = 350.0      # K
applied = 1.0            # MV/cm
breakdown = 3.0          # MV/cm

# ---------- radial and angular integrals by quadrature ----------
radial_even = (quad(lambda t: 2 * np.sin(t / 2)**2 / t**2, 0, 1)[0] + 1
               - quad(lambda t: 1 / t**2, 1, np.inf,
                      weight='cos', wvar=1.0)[0])
assert abs(radial_even - pi / 2) < 1e-6
eps = 1e-3
radial_odd = (quad(lambda t: np.sin(t) / t**2, eps, 1, limit=200)[0]
              + quad(lambda t: 1 / t**2, 1, np.inf,
                     weight='sin', wvar=1.0)[0])
assert abs(radial_odd - (1 - np.euler_gamma - np.log(eps))) < 1e-5


def g(c):
    return 3 * c**2 - 1


def split_quad(f):
    node = 1 / root3
    return quad(f, 0, node)[0] + quad(f, node, 1)[0]


angular_abs = 4 * pi * split_quad(lambda c: abs(g(c)))
J_quad = split_quad(lambda c: g(c) * np.log(abs(g(c))))
assert abs(angular_abs - 16 * pi / (3 * root3)) < 1e-8
assert abs(J_quad - J) < 1e-7
assert abs(radial_even * angular_abs / 3 - width) < 1e-5

# ---------- direct sums over random positions ----------
rng = np.random.default_rng(20240607)
SAMPLES = 40000
COUNT = 400              # points per box; those in the spheroid are kept


def sample_fields(aspect=1.0, random_axes=False, core=0.0):
    """Field at the centre of a spheroid with semi-axes h, h, aspect*h."""
    h = 0.5 * (COUNT / aspect)**(1 / 3)
    chunk = 500
    result = []
    for _ in range(SAMPLES // chunk):
        u = rng.uniform(-1, 1, (3, chunk, COUNT))
        inside = u[0]**2 + u[1]**2 + u[2]**2 < 1
        x, y, z = h * u[0], h * u[1], aspect * h * u[2]
        r2 = x * x + y * y + z * z
        if random_axes:
            pz = rng.uniform(-1, 1, (chunk, COUNT))
            angle = rng.uniform(0, 2 * pi, (chunk, COUNT))
            pt = np.sqrt(1 - pz**2)
            p_dot_r = pt * (np.cos(angle) * x + np.sin(angle) * y) + pz * z
        else:
            pz, p_dot_r = 1.0, z
        field = (3 * p_dot_r * z / r2 - pz) / (r2 * np.sqrt(r2))
        keep = inside & (r2 > core**2)
        result.append(np.where(keep, field, 0.0).sum(axis=1))
    return np.concatenate(result)


def cauchy_distance(sample, centre, half_width):
    """Largest gap between the sampled and the Cauchy cumulative laws."""
    s = np.sort(sample)
    law = 0.5 + np.arctan((s - centre) / half_width) / pi
    m = len(s)
    return max(np.max(np.arange(1, m + 1) / m - law),
               np.max(law - np.arange(m) / m))


def half_quartile_range(sample):
    low, high = np.percentile(sample, [25, 75])
    return (high - low) / 2


# 0.01 is about two in units of 1/sqrt(SAMPLES): chance level near 0.001
sphere = sample_fields()
gap_shifted = cauchy_distance(sphere, centre_sphere, width)
gap_unshifted = cauchy_distance(sphere, 0.0, width)
assert gap_shifted < 0.01
assert gap_unshifted > 0.025

# Standard errors of the median and half quartile range of a Cauchy sample
# are both pi*width/(2 sqrt(SAMPLES)); four of them are allowed.
sampling_error = pi * width / (2 * np.sqrt(SAMPLES))
width_sampled = half_quartile_range(sphere)
assert abs(width_sampled - width) < 4 * sampling_error

# Shape changes the centre: oblate spheroid, axis ratio 1/2
ratio = 0.5
depol = ratio / 2 * quad(
    lambda s: 1 / ((s + ratio**2)**1.5 * (s + 1)), 0, np.inf)[0]
centre_oblate = -4 * pi * depol + lorentz * (1 - J)
oblate = sample_fields(aspect=ratio)
assert abs(np.median(oblate) - centre_oblate) < 4 * sampling_error
assert abs(half_quartile_range(oblate) - width) < 4 * sampling_error

# Random dipole axes
random_sample = sample_fields(random_axes=True)
gap_random = cauchy_distance(random_sample, 0.0, width_random)
assert gap_random < 0.01

# ---------- empty core around the field point ----------
core = closest * density**(1 / 3)
core_number = lorentz * core**3      # mean number of dipoles left out
nodes, weights = np.polynomial.legendre.leggauss(300)
c_nodes, c_weights = (nodes + 1) / 2, weights / 2


def log_phi_core(k):
    """Logarithm of the characteristic function, sphere, k > 0."""
    b = np.outer(k / core**3, g(c_nodes))
    size = np.abs(b)
    si, ci = sici(size)
    inner = (np.cos(b) - size * (pi / 2 - si)
             + 1j * (np.sin(b) - b * ci)) @ c_weights
    return -width * k + 1j * centre_sphere * k + core_number * (1 - inner)


dk = 0.0005
k_grid = (np.arange(8000) + 0.5) * dk
phi_core = np.exp(log_phi_core(k_grid))


def cdf_core(x):
    wave = np.exp(-1j * k_grid * x) * phi_core
    return 0.5 - np.sum(wave.imag / k_grid) * dk / pi


def pdf_core(x):
    return np.sum((np.exp(-1j * k_grid * x) * phi_core).real) * dk / pi


quart_low = brentq(lambda x: cdf_core(x) - 0.25, -20, 5)
quart_high = brentq(lambda x: cdf_core(x) - 0.75, -5, 20)
median_core = brentq(lambda x: cdf_core(x) - 0.5, -5, 5)
iqr_core = (quart_high - quart_low) / 2
mode = minimize_scalar(lambda x: -pdf_core(x), bounds=(-4, 3),
                       method='bounded').x
half_peak = pdf_core(mode) / 2
hwhm_core = (brentq(lambda x: pdf_core(x) - half_peak, mode, 15)
             - brentq(lambda x: pdf_core(x) - half_peak, -15, mode)) / 2

cored = sample_fields(core=core)
mean_core = cored.mean()
mean_error = cored.std() / np.sqrt(SAMPLES)
assert abs(half_quartile_range(cored) - iqr_core) < 4 * sampling_error
assert abs(np.median(cored) - median_core) < 4 * sampling_error
# In a sphere the Lorentz field is zero, and so must the mean be
assert abs(mean_core) < 4 * mean_error
k_small = np.array([1e-5])
assert abs(log_phi_core(k_small).imag[0] / k_small[0]) < 1e-3

# ---------- example in engineering units ----------
coulomb = const.e / (4 * pi * const.epsilon_0) * 1e9     # V nm
unit = coulomb * density * moment * 10                   # n p in MV/cm
kT = const.k * temperature / const.e                     # eV
D = width * unit

# Dipole in a spherical cavity of radius 1: potential p/r^2 + A r inside,
# B/r^2 outside; continuity of potential and of normal displacement
A_in, B_out = np.linalg.solve([[1.0, -1.0], [1.0, 2 * permittivity]],
                              [-1.0, 2.0])
cavity_factor = 3 / (2 * permittivity + 1)
assert abs(B_out - cavity_factor) < 1e-12

# Thermal alignment from the Boltzmann average
x_align = moment * applied * 0.1 / kT
alignment = (quad(lambda c: c * np.exp(x_align * c), -1, 1)[0]
             / quad(lambda c: np.exp(x_align * c), -1, 1)[0])

# Two charges instead of a point dipole, on the axis at closest approach
two_charges = (1 / (closest - charge_gap / 2)**2
               - 1 / (closest + charge_gap / 2)**2) / charge_gap
length_effect = two_charges / (2 / closest**3) - 1
single_max = 2 * coulomb * moment / closest**3 * 10      # MV/cm
pair_energy = 2 * coulomb * moment**2 / closest**3       # eV


def share_beyond(limit, half_width):
    return 1 - 2 / pi * np.arctan(limit / half_width)


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


print("-- formulas and tests, fields in units of n p --")
show("half-width, formula", width, "n p", 5)
show("half-width, random positions", width_sampled, "n p")
show("standard error of sampled width and median", sampling_error, "n p", 2)
show("J", J, "", 4)
show("1 - J", 1 - J, "", 4)
show("centre in a sphere, formula", centre_sphere, "n p")
show("centre in a sphere, sampled median", np.median(sphere), "n p", 3)
show("largest CDF gap, shifted Cauchy", gap_shifted, "", 2)
show("largest CDF gap, Cauchy centred at zero", gap_unshifted, "", 2)
show("depolarization factor, oblate 1:2", depol)
show("centre in the oblate spheroid, formula", centre_oblate, "n p")
show("centre in the oblate spheroid, sampled", np.median(oblate), "n p")
show("half-width for random axes, formula", width_random, "n p")
show("half-width for random axes, sampled",
     half_quartile_range(random_sample), "n p")
show("largest CDF gap, random axes", gap_random, "", 2)
print(f"samples: {SAMPLES}, points per box: {COUNT}")
print("-- example: water in a polyimide film, rough inputs --")
show("number density", density, "nm^-3")
show("dipole moment", moment, "e nm")
show("e/(4 pi eps0)", coulomb, "V nm", 5)
show("n p as a field", unit, "MV/cm")
show("half-width, parallel dipoles in vacuum", D, "MV/cm")
show("the same half-width", D * 0.01, "V/angstrom")
show("Lorentz term 4 pi n p/3", lorentz * unit, "MV/cm")
show("centre, shorted electrodes", lorentz * (1 - J) * unit, "MV/cm")
show("centre, open-circuit film, p along normal",
     (lorentz * (1 - J) - 4 * pi) * unit, "MV/cm")
print("-- effects left out of the model --")
show("temperature", temperature, "K")
show("kT", kT, "eV", 3)
show("applied field", applied, "MV/cm")
show("mean alignment cosine at that field", alignment, "", 2)
show("half-width, random axes, vacuum", width_random * unit, "MV/cm")
show("background permittivity", permittivity)
show("screening factor, embedded point dipole", 1 / permittivity, "", 3)
show("screening factor, dipole in a cavity", cavity_factor, "", 3)
show("half-width, random axes, embedded",
     width_random * unit / permittivity, "MV/cm", 3)
show("half-width, random axes, cavity",
     width_random * unit * cavity_factor, "MV/cm", 3)
show("closest approach", closest, "nm")
show("mean number of dipoles inside the core", core_number, "", 3)
show("half-width at half-maximum with core", hwhm_core * unit, "MV/cm")
show("half quartile range with core", iqr_core * unit, "MV/cm")
show("median with core, sphere, formula", median_core, "n p", 3)
show("mean with core, sphere, sampled", mean_core, "n p", 2)
show("standard error of that mean", mean_error, "n p", 2)
show("largest field of one dipole", single_max, "MV/cm", 3)
show("charge separation", charge_gap, "nm")
show("on-axis field change, two-charge model", 100 * length_effect, "%", 2)
show("pair energy at closest approach, vacuum", pair_energy, "eV", 3)
show("pair energy divided by permittivity",
     pair_energy / permittivity, "eV", 3)
show("rough breakdown field", breakdown, "MV/cm")
show("share with E_z farther than this from centre, parallel, vacuum",
     100 * share_beyond(breakdown, D), "%", 3)
show("share with one component |E_z| above this value, random axes, cavity",
     100 * share_beyond(breakdown, width_random * unit * cavity_factor),
     "%", 3)
print("PASS")
```

It prints:

```
-- formulas and tests, fields in units of n p --
half-width, formula: 5.0651 n p
half-width, random positions: 5.15 n p
standard error of sampled width and median: 0.04 n p
J: 0.1598
1 - J: 0.8402
centre in a sphere, formula: -0.6692 n p
centre in a sphere, sampled median: -0.594 n p
largest CDF gap, shifted Cauchy: 0.0078
largest CDF gap, Cauchy centred at zero: 0.038
depolarization factor, oblate 1:2: 0.5272
centre in the oblate spheroid, formula: -3.105 n p
centre in the oblate spheroid, sampled: -3.12 n p
half-width for random axes, formula: 4.541 n p
half-width for random axes, sampled: 4.57 n p
largest CDF gap, random axes: 0.0066
samples: 40000, points per box: 400
-- example: water in a polyimide film, rough inputs --
number density: 0.5 nm^-3
dipole moment: 0.04 e nm
e/(4 pi eps0): 1.44 V nm
n p as a field: 0.288 MV/cm
half-width, parallel dipoles in vacuum: 1.459 MV/cm
the same half-width: 0.01459 V/angstrom
Lorentz term 4 pi n p/3: 1.206 MV/cm
centre, shorted electrodes: 1.014 MV/cm
centre, open-circuit film, p along normal: -2.605 MV/cm
-- effects left out of the model --
temperature: 350 K
kT: 0.0302 eV
applied field: 1 MV/cm
mean alignment cosine at that field: 0.044
half-width, random axes, vacuum: 1.308 MV/cm
background permittivity: 3
screening factor, embedded point dipole: 0.333
screening factor, dipole in a cavity: 0.429
half-width, random axes, embedded: 0.436 MV/cm
half-width, random axes, cavity: 0.56 MV/cm
closest approach: 0.3 nm
mean number of dipoles inside the core: 0.0565
half-width at half-maximum with core: 1.456 MV/cm
half quartile range with core: 1.343 MV/cm
median with core, sphere, formula: -0.604 n p
mean with core, sphere, sampled: -0.027 n p
standard error of that mean: 0.08 n p
largest field of one dipole: 42.7 MV/cm
charge separation: 0.06 nm
on-axis field change, two-charge model: 2 %
pair energy at closest approach, vacuum: 0.171 eV
pair energy divided by permittivity: 0.0569 eV
rough breakdown field: 3 MV/cm
share with E_z farther than this from centre, parallel, vacuum: 28.8 %
share with one component |E_z| above this value, random axes, cavity: 11.8 %
PASS
```
